# The no-pair Lindhard function of free Dirac electrons and its static expansion: verification in Python

```python
# No-pair longitudinal Lindhard function of free Dirac electrons at T = 0.
# Result under test:
#   chi(q,0) = -(m kF eta/(pi^2 hbar^2)) [1 - C q^2/(12 kF^2) + O(q^4)]
#   C_np = 1 + 2 v^2 - v^4/3    (positive -> positive transitions only)
#   C_ns = 1 + 2 v arsinh(beta) (plus Pauli-blocked pair term chi_B, "no-sea")
# beta = hbar kF/(m c), eta = sqrt(1+beta^2), v = beta/eta.
# F, G: spin-summed +/+ and +/- spinor overlaps; z: complex hbar*omega.
# Internal units hbar = m = c = 1 (so kF = beta); the example is printed in cgs.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import block_diag
from scipy.special import gamma as gamma_fn

pi = np.pi
sx = np.array([[0., 1.], [1., 0.]]); sz = np.diag([1., -1.])
AX = np.kron(sx, sx); AZ = np.kron(sx, sz); BD = np.kron(sz, np.eye(2))


def dirac(kx, kz):
    kx, kz = np.broadcast_arrays(np.asarray(kx, float), np.asarray(kz, float))
    return np.linalg.eigh(kx[..., None, None]*AX + kz[..., None, None]*AZ + BD)


def overlaps(kx, kz, q):
    # E, E', F, G from numerically diagonalized spinors
    w1, u1 = dirac(kx, kz)
    w2, u2 = dirac(kx, np.asarray(kz) + q)
    s = np.abs(np.einsum('...ia,...ib->...ab', u1[..., 2:].conj(), u2))**2
    return w1[..., 3], w2[..., 3], s[..., 2:].sum((-1, -2)), s[..., :2].sum((-1, -2))


def gl(a, b, n):
    t, w = np.polynomial.legendre.leggauss(n)
    return 0.5*(a + b) + 0.5*(b - a)*t, 0.5*(b - a)*w


def energy(k):
    return np.sqrt(1 + k*k)


def chi_np_def(kf, q, z=0.0, unit_overlap=False, n1=48, n2=24):
    # sum over occupied k = p - q/2 and empty k' = p + q/2, s = p_perp^2
    pieces = [(abs(kf - q/2), kf + q/2)]
    if q < 2*kf:
        pieces.append((0.0, kf - q/2))
    t, wt = gl(0, 1, n2)
    total = 0.0
    for a, b in pieces:
        pz, wz = gl(a, b, n1)
        hi = kf**2 - (pz - q/2)**2
        inner = kf**2 - (pz + q/2)**2 > 0
        width = np.where(inner, 2*pz*q, hi)
        s = hi[:, None] - width[:, None]*t
        e1, e2, f, _ = overlaps(np.sqrt(s), pz[:, None] - q/2, q)
        if unit_overlap:
            f = 2.0
        x = 2*pz[:, None]*q/(e1 + e2)
        total = total + np.sum((wz*width)[:, None]*wt*f*2*x/(z*z - x*x))
    return total/(8*pi**2)


def chi_block_def(kf, q):
    k, wk = gl(0, kf, 80); mu, wm = gl(-1, 1, 32)
    e1, e2, _, g = overlaps(k[:, None]*np.sqrt(1 - mu**2), k[:, None]*mu, q)
    return np.sum((wk*k*k)[:, None]*wm*g/(e1 + e2))/(2*pi**2)


def split_quad(fun, edges):
    return sum(quad(fun, a, b, epsabs=1e-13, epsrel=1e-10, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def k_edges(kf, q):
    return [0, q/2, kf] if q < 2*kf else [0, kf]


def chi_np_1d(kf, q, z=0.0):
    def bracket(k):
        e = energy(k)
        xp = (q*q + 2*k*q)/(energy(k + q) + e); xm = (q*q - 2*k*q)/(energy(k - q) + e)
        poly = xp*xp + 8*e*xp - xm*xm - 8*e*xm
        if z == 0:
            return k/e*(poly + 2*(4*e*e - q*q)*np.log(abs(xp/xm))) + 0j
        return k/e*(poly + ((2*e + z)**2 - q*q)*np.log((xp - z)/(xm - z))
                    + ((2*e - z)**2 - q*q)*np.log((xp + z)/(xm + z)))
    ed = k_edges(kf, q)
    val = split_quad(lambda k: bracket(k).real, ed) + 1j*split_quad(lambda k: bracket(k).imag, ed)
    return -val/(8*pi**2*q)


def chi_ns_1d(kf, q):
    fun = lambda k: k/energy(k)*((4 + 4*k*k - q*q)*np.log(abs((2*k + q)/(2*k - q))) + 4*k*q)
    return -split_quad(fun, k_edges(kf, q))/(4*pi**2*q)


def im_chi(kf, q, w):
    if w >= q:
        return 0.0
    ef = energy(kf)
    lo = max(-w/2 + q/2*np.sqrt(1 + 4/(q*q - w*w)), ef - w)
    prim = lambda e: (2*e + w)**3/6 - q*q*e
    return -(prim(ef) - prim(lo))/(8*pi*q) if lo < ef else 0.0


def coefficients(b):
    v = b/energy(b); a = np.arcsinh(b)
    return dict(np=1 + 2*v**2 - v**4/3, ns=1 + 2*v*a, overlap=3*v**2 - v**4,
                disp=1 - v**2 + 2*v**4/3, block=v*(2*a - 2*v + v**3/3))


def close(a, b, tol):
    return abs(a - b) <= tol*abs(b)


# overlap formulas against diagonalized spinors, and the small-q form of G
for kx, kz, q in np.random.default_rng(1).uniform(-3, 3, (20, 3)):
    e1, e2, f, g = overlaps(kx, kz, q)
    assert abs(f - ((e1 + e2)**2 - q*q)/(2*e1*e2)) < 1e-12
    assert abs(g - (q*q - (e2 - e1)**2)/(2*e1*e2)) < 1e-12
    assert close(f/(e2 - e1) - g/(e2 + e1), (4*e1**2 - q*q)/(e1*(e2**2 - e1**2)) + 1/e1, 1e-8)
    e1, e2, f, g = overlaps(kx, kz, 1e-4)
    assert close(g, 1e-8*(1 - kz**2/e1**2)/(2*e1**2), 1e-3)

# plane-wave chain in lam*cos(qz): projected -> np sum, unprojected -> np + blocking
kx, q, lam = 0.3, 0.5, 1e-4
kz = 0.17 + q*np.arange(-5, 6)
occ = (kx**2 + kz**2 < 1.0).astype(float); nocc = int(2*occ.sum())
h0 = block_diag(*[kx*AX + k*AZ + BD for k in kz])
cosop = 0.5*np.kron(np.eye(len(kz), k=1) + np.eye(len(kz), k=-1), np.eye(4))
proj = block_diag(*[dirac(kx, k)[1][:, 2:] for k in kz])


def chain_response(h, c):
    w, u = np.linalg.eigh(h + lam*c)
    u = u[:, w > 0][:, :nocc]
    return 2*np.trace(u.T @ c @ u)/lam


e1, e2, f, g = overlaps(kx, kz[:-1], q)
chain_np = np.sum(f*(occ[:-1] - occ[1:])/(e1 - e2))
chain_b = np.sum(g*(occ[:-1] + occ[1:])/(e1 + e2))
assert close(chain_response(proj.T @ h0 @ proj, proj.T @ cosop @ proj), chain_np, 1e-6)
assert close(chain_response(h0, cosop), chain_np + chain_b, 1e-6)
assert chain_b > 1e-3*abs(chain_np)

# one-dimensional forms and Kramers-Kronig against the spinor quadrature
for kf, q in [(1.0, 0.6), (0.5, 1.4), (3.0, 1.0)]:
    ef = energy(kf)
    wedges = sorted([0, abs(energy(kf - q) - ef), energy(kf + q) - ef])
    for z in [0.0, 0.5j, 0.3 + 0.2j]:
        ref = chi_np_def(kf, q, z, n1=64, n2=48)
        assert close(chi_np_1d(kf, q, z), ref, 1e-7)
        ker = lambda w: 2*w/(w*w - z*z)*im_chi(kf, q, w)/pi + 0j
        kk = split_quad(lambda w: ker(w).real, wedges) + 1j*split_quad(lambda w: ker(w).imag, wedges)
        assert close(kk, ref, 1e-7)
    assert close(chi_ns_1d(kf, q), chi_np_def(kf, q) + chi_block_def(kf, q), 1e-7)

# nonrelativistic Lindhard limit, corrections O(beta^2)
for y in [0.25, 1.25]:
    lind = 0.5 + (1 - y*y)/(4*y)*np.log(abs((1 + y)/(1 - y)))
    assert close(chi_np_def(1e-3, 2e-3*y), -1e-3*lind/pi**2, 1e-5)

# radial integrals used in the expansion
k, qs = sp.symbols('k q', positive=True); E = sp.sqrt(1 + k**2)
for prim, integrand in [(k*E, E + k**2/E), (-E/k + sp.asinh(k), E/k**2),
                        (sp.asinh(k) - k/E, k**2/E**3),
                        (sp.asinh(k) - k/E - k**3/(3*E**3), k**4/E**5)]:
    resid = sp.diff(prim, k) - integrand
    assert all(abs(resid.subs(k, sp.Rational(j, 7)).evalf(30)) < 1e-25 for j in (1, 9, 40))
val = split_quad(lambda t: t*np.log(abs((2*t + 0.05)/(2*t - 0.05))), [0, 0.025, 1.0])
assert close(val - 0.05, -0.05**3/12, 1e-3)


# q^0 and q^2 terms from a free three-point fit; tolerance covers the q^6 remainder
def fit(values, qv):
    return np.linalg.solve(np.vander(qv**2, 3, increasing=True), values)[:2]


print("beta   C_np(quadrature)  C_np  C_ns(quadrature)  C_ns  (dimensionless)")
for b in [0.1, 0.5, 1.0, 3.0, 10.0]:
    qv = min(b, 1.0)*np.array([0.02, 0.04, 0.06]); c = coefficients(b)
    xnp = np.array([chi_np_def(b, x) for x in qv])
    xdi = np.array([chi_np_def(b, x, unit_overlap=True) for x in qv])
    xbl = np.array([chi_block_def(b, x) for x in qv])
    ef = energy(b); d = 1e-4*(ef - 1)
    dens = lambda e: (e*e - 1)**1.5/(3*pi**2)
    a0, a2 = fit(xnp, qv)
    assert close(a0, -(dens(ef + d) - dens(ef - d))/(2*d), 1e-7)
    assert close(a0, -b*ef/pi**2, 1e-9)
    scale = -12*b*b/a0
    assert close(a2*scale, c['np'], 2e-5)
    assert close(fit(xdi, qv)[1]*scale, c['disp'], 2e-5)
    assert close(fit(xnp - xdi, qv)[1]*scale, c['overlap'], 2e-5)
    assert close(fit(xbl, qv)[1]*scale, c['block'], 1e-4)
    cns = fit(xnp + xbl, qv)[1]*scale
    assert close(cns, c['ns'], 1e-4)
    for arr, key in [(xnp, 'np'), (xnp + xbl, 'ns')]:
        assert close(fit(-1/arr, qv)[1]/2, c[key]/(72*dens(ef)*ef), 1e-4)
    print(f"{b:4.1f}  {a2*scale:.5f}  {c['np']:.5f}  {cns:.5f}  {c['ns']:.5f}")
assert close(chi_block_def(0.02, 2e-4)*12*pi**2*0.02/energy(0.02)/4e-8, 0.02**4, 2e-3)

# range: beta = 100, q = 0.1 kF = 10 mc/hbar
b, q = 100.0, 10.0; c = coefficients(b); chi0 = -b*energy(b)/pi**2
eff_np = 12*(1 - chi_np_def(b, q)/chi0)*(b/q)**2
eff_ns = 12*(1 - chi_ns_1d(b, q)/chi0)*(b/q)**2
massless = 8/3 + 2*np.log(2*b/q)
assert abs(eff_np - c['np']) < 0.05 and abs(eff_ns - c['ns']) > 1
assert abs(eff_ns - massless) < 0.5
print(f"beta=100, q=0.1 kF: C_np eff {eff_np:.4f}, formula {c['np']:.4f}")
print(f"  C_ns eff {eff_ns:.3f}, formula {c['ns']:.3f}, 8/3+2ln(2kF/q) {massless:.3f}")


# vacuum term with its q^2 part subtracted is O(q^4)
def chi_vac(q):
    t, wt = gl(0, 1, 200); mu, wm = gl(-1, 1, 40)
    kk = (t/(1 - t))[:, None]; e = energy(kk)
    ep = np.sqrt(e*e + 2*kk*q*mu + q*q); x = (2*kk*q*mu + q*q)/(e + ep)
    sub = (q*q - x*x)/(2*e*ep*(e + ep)) - q*q*(1 - (kk*mu/e)**2)/(4*e**3)
    return -np.sum((wt/(1 - t)**2)[:, None]*wm*kk*kk*sub)/(2*pi**2)


assert close(chi_vac(0.2)/chi_vac(0.1), 16, 1e-2)
assert close(chi_vac(0.1)/1e-4, 1/(60*pi**2), 3e-3)
print(f"vacuum 60 pi^2 chi_R/q^4 at q=0.1 mc/hbar = {60*pi**2*chi_vac(0.1)/1e-4:.4f} (hbar=m=c=1)")

# example: uniform gas at the Dirac 1s^2 density of a point nucleus Z = 45, r = a0/Z
hbar, m, cl, e = sc.hbar*1e7, sc.m_e*1e3, sc.c*1e2, sc.e*sc.c*10
alpha = e*e/(hbar*cl); assert close(alpha, sc.alpha, 1e-8)
lc = hbar/(m*cl); a0cm = hbar**2/(m*e*e); hartree = e*e/a0cm; unit = m*m*cl/hbar**3
Z = 45; za = Z*alpha; gam = np.sqrt(1 - za*za); ratio = -za/(1 + gam)
big = lambda r: r**gam*np.exp(-za*r)
for r in [0.5, 3.0, 8.0]:
    dr = (big(r + 1e-5) - big(r - 1e-5))/2e-5
    assert close(dr - big(r)/r, (gam + 1 + za/r)*ratio*big(r), 1e-7)
    assert abs(ratio*(dr + big(r)/r) + (gam - 1 + za/r)*big(r)) < 1e-8
n1s = lambda r: 2*(2*za)**(2*gam + 1)*r**(2*gam - 2)*np.exp(-2*za*r)/(4*pi*gamma_fn(2*gam + 1))
assert close(split_quad(lambda r: 4*pi*r*r*n1s(r), [0, 5, 150]), 2, 1e-8)
n = n1s(1/za); b = (3*pi**2*n)**(1/3); eta = energy(b); c = coefficients(b)
chi0 = -b*eta/pi**2; ktf = np.sqrt(4*e*e*m*(b/lc)*eta/(pi*hbar**2))
assert close(ktf**2, -4*pi*e*e*unit*chi_np_def(b, 1e-4*b), 1e-7)
print(f"alpha = {alpha:.8f}, hbar/mc = {lc:.6e} cm, a0 = {a0cm:.6e} cm")
print(f"Z = {Z}, Z alpha = {za:.6f}, gamma = {gam:.6f}, r = {a0cm/Z:.5e} cm")
print(f"n = {n/lc**3:.5e} cm^-3, kF = {b/lc:.5e} cm^-1")
print(f"beta = {b:.6f}, eta = {eta:.6f}, v = {b/eta:.6f}, arsinh beta = {np.arcsinh(b):.6f}")
print(f"chi0 = {chi0*unit:.5e} cm^-3 erg^-1 = {chi0*unit*a0cm**3*hartree:.5f} bohr^-3 hartree^-1")
print(f"kTF = {ktf:.5e} cm^-1 = {ktf*a0cm:.4f} bohr^-1")
print(f"C_disp = {c['disp']:.5f}, C_overlap = {c['overlap']:.5f}, C_np = {c['np']:.5f}")
print(f"C_block = {c['block']:.5f}, C_ns = {c['ns']:.5f}, beta^4 = {b**4:.5f}")
print(f"gradient factor C/eta: np {c['np']/eta:.5f}, ns {c['ns']/eta:.5f}")
for key in ('np', 'ns'):
    print(f"constant in epsilon, 1-alpha eta C/(3 pi beta), {key}: {1 - alpha*eta*c[key]/(3*pi*b):.6f}")
for label, q in [("kF/2", b/2), ("2Z/a0", 2*za)]:
    xnp = chi_np_def(b, q); xns = xnp + chi_block_def(b, q); y = q/(2*b)
    lind = 0.5 + (1 - y*y)/(4*y)*np.log(abs((1 + y)/(1 - y)))
    print(f"q = {label} = {q/lc:.5e} cm^-1, q/kF = {q/b:.5f}")
    print(f"  nonrelativistic Lindhard chi/chi0 = {lind:.6f}")
    for key, x in (('np', xnp), ('ns', xns)):
        ser = 1 - c[key]*(q/b)**2/12
        eps = 1 - 4*pi*e*e*unit*x/(q/lc)**2
        if label == "kF/2":
            assert abs(x/chi0 - ser) < 2e-3
            assert abs(eps - (1 - alpha*eta*c[key]/(3*pi*b) + (ktf*lc/q)**2)) < 2e-4
        print(f"  {key}: chi = {x*unit:.5e} cm^-3 erg^-1, epsilon = {eps:.6f}")
        print(f"  {key}: chi/chi0 = {x/chi0:.6f}, q^2 series {ser:.6f}, diff {x/chi0 - ser:.2e}")
print("no test failed")
```

It prints:

```
beta   C_np(quadrature)  C_np  C_ns(quadrature)  C_ns  (dimensionless)
 0.1  1.01977  1.01977  1.01987  1.01987
 0.5  1.38667  1.38667  1.43041  1.43041
 1.0  1.91667  1.91667  2.24645  2.24645
 3.0  2.53000  2.53000  4.45026  4.45026
10.0  2.65343  2.65343  6.96669  6.96669
beta=100, q=0.1 kF: C_np eff 2.6665, formula 2.6665
  C_ns eff 8.600, formula 11.596, 8/3+2ln(2kF/q) 8.658
vacuum 60 pi^2 chi_R/q^4 at q=0.1 mc/hbar = 0.9989 (hbar=m=c=1)
alpha = 0.00729735, hbar/mc = 3.861593e-11 cm, a0 = 5.291772e-09 cm
Z = 45, Z alpha = 0.328381, gamma = 0.944545, r = 1.17595e-10 cm
n = 5.42145e+28 cm^-3, kF = 1.17088e+10 cm^-1
beta = 0.452146, eta = 1.097468, v = 0.411990, arsinh beta = 0.438006
chi0 = -1.06645e+36 cm^-3 erg^-1 = -6.88978 bohr^-3 hartree^-1
kTF = 1.75836e+09 cm^-1 = 9.3048 bohr^-1
C_disp = 0.84947, C_overlap = 0.48040, C_np = 1.32987
C_block = 0.03104, C_ns = 1.36091, beta^4 = 0.04179
gradient factor C/eta: np 1.21176, ns 1.24004
constant in epsilon, 1-alpha eta C/(3 pi beta), np: 0.997501
constant in epsilon, 1-alpha eta C/(3 pi beta), ns: 0.997442
q = kF/2 = 5.85440e+09 cm^-1, q/kF = 0.50000
  nonrelativistic Lindhard chi/chi0 = 0.978899
  np: chi = -1.03682e+36 cm^-3 erg^-1, epsilon = 1.087703
  np: chi/chi0 = 0.972218, q^2 series 0.972294, diff -7.68e-05
  ns: chi = -1.03616e+36 cm^-3 erg^-1, epsilon = 1.087646
  ns: chi/chi0 = 0.971595, q^2 series 0.971648, diff -5.29e-05
q = 2Z/a0 = 1.70075e+10 cm^-1, q/kF = 1.45254
  nonrelativistic Lindhard chi/chi0 = 0.799544
  np: chi = -8.07127e+35 cm^-3 erg^-1, epsilon = 1.008090
  np: chi/chi0 = 0.756835, q^2 series 0.766178, diff -9.34e-03
  ns: chi = -8.02778e+35 cm^-3 erg^-1, epsilon = 1.008046
  ns: chi/chi0 = 0.752756, q^2 series 0.760720, diff -7.96e-03
no test failed
```
